# Logarithmic Rytova–Keldysh interaction in a thin high-permittivity oxide film

Two charged defects sit 20 nm apart in an oxide film 4 nm thick, with relative permittivity 200, between silica and air. Coulomb's law with the film's permittivity gives 0.36 meV for two elementary charges. Coulomb's law with the mean permittivity of the outer media gives 29 meV. Solving Poisson's equation for the layered structure gives 8.4 meV. Neither choice of a single permittivity works, because the field lines first spread inside the film and leak out only over a much longer distance. Between these two regimes the potential is logarithmic.

## Setting and theorem

The film fills $0<z<d$ and has permittivity $\varepsilon$. The medium below has $\varepsilon_1$ and the medium above $\varepsilon_2$, both smaller than $\varepsilon$. These are relative, static permittivities. All media are linear, local and isotropic, and there are no mobile carriers. A fixed charge $Q$ sits at height $z'$ in the film, $\rho$ is the in-plane distance from it, and the potential $V$ vanishes at infinity. Define

$$r_0=\frac{\varepsilon d}{\varepsilon_1+\varepsilon_2},\qquad C=\frac{Q}{2\pi\varepsilon_0\varepsilon d},\qquad \tanh\eta_i=\frac{\varepsilon_i}{\varepsilon},\qquad s=\eta_1+\eta_2 .$$

**Theorem.** Let $s\le 1$, and let the potential be observed at the height of the charge, $z=z'$. Then

$$\frac{V(\rho)}{C}=I\!\left(\frac{\rho}{r_0}\right)+O\!\left(\frac d\rho\right),\qquad I(x)=\int_0^\infty\frac{J_0(xt)}{1+t}\,dt=\frac{\pi}{2}\left[H_0(x)-Y_0(x)\right],$$

where $H_0$ is the Struve function and the constant in the error term does not depend on $\rho$, $z$ or the permittivities. Moreover,

$$0<I(x)-\left[\ln\frac2x-\gamma\right]<x ,$$

with $\gamma$ Euler's constant. Hence, for $d\ll\rho\ll r_0$,

$$V(\rho)\simeq\frac{Q}{2\pi\varepsilon_0\varepsilon d}\left[\ln\frac{2r_0}{\rho}-\gamma\right].$$

The window exists only if $r_0\gg d$, that is, if $\varepsilon\gg\varepsilon_1+\varepsilon_2$.

## Lemma 1: the kernel of the layered structure

Write $V(\boldsymbol\rho,z)=\int\frac{d^2q}{(2\pi)^2}e^{i\mathbf q\cdot\boldsymbol\rho}\varphi(q,z)$. Then, with $z_<$ and $z_>$ the smaller and larger of $z,z'$,

$$\varphi=\frac{Q}{\varepsilon_0\varepsilon q}\,F,\qquad F=\frac{\cosh(qz_<+\eta_1)\cosh\!\big(q(d-z_>)+\eta_2\big)}{\sinh(qd+s)} .$$

**Proof.** Poisson's equation $-\nabla\cdot(\varepsilon\nabla V)=(Q/\varepsilon_0)\,\delta(\boldsymbol\rho)\delta(z-z')$ becomes

$$-(\varepsilon\varphi')'+\varepsilon q^2\varphi=\frac{Q}{\varepsilon_0}\delta(z-z').$$

Below the film the decaying solution is $e^{qz}$. Continuity of $\varphi$ and $\varepsilon\varphi'$ therefore requires $\varphi'/\varphi=q\varepsilon_1/\varepsilon=q\tanh\eta_1$ at $z=0^+$, which $u=\cosh(qz+\eta_1)$ satisfies. Above the film the solution is $e^{-qz}$, so $\varphi'/\varphi=-q\tanh\eta_2$ at $z=d^-$, which $w=\cosh(q(d-z)+\eta_2)$ satisfies. Continuity at the charge gives $\varphi=A\,u(z_<)\,w(z_>)$. Integrating the equation across $z'$ gives the jump condition $-\varepsilon A(uw'-u'w)=Q/\varepsilon_0$. With $a=qz'+\eta_1$ and $b=q(d-z')+\eta_2$,

$$uw'-u'w=-q(\cosh a\sinh b+\sinh a\cosh b)=-q\sinh(a+b),$$

and $a+b=qd+s$. Thus $A=Q/[\varepsilon_0\varepsilon q\sinh(qd+s)]$. ∎

This formula was tested against a finite-volume solution of the differential equation, outer media included, at $q=0.02$, $0.2$ and $1\ \mathrm{nm^{-1}}$ for the film of the example and for an anisotropic variant. For a film with in-plane permittivity $\varepsilon_\parallel$ and normal permittivity $\varepsilon_\perp$, the same derivation gives the same formula with $\varepsilon$ replaced by $\sqrt{\varepsilon_\parallel\varepsilon_\perp}$ and with $z$, $z'$ and $d$ multiplied by $\sqrt{\varepsilon_\parallel/\varepsilon_\perp}$. The largest relative difference was $5\times10^{-5}$.

**Remark: images.** Put $z=z'$ and $y=qd+s=a+b$. Writing the hyperbolic functions as exponentials gives

$$F=\frac12\,\frac{1+e^{-2a}+e^{-2b}+e^{-2y}}{1-e^{-2y}} .$$

Since $e^{-2\eta_i}=(\varepsilon-\varepsilon_i)/(\varepsilon+\varepsilon_i)\equiv\delta_i$, we have $e^{-2a}=\delta_1e^{-2qz}$, $e^{-2b}=\delta_2e^{-2q(d-z)}$ and $e^{-2y}=p\,e^{-2qd}$ with $p=\delta_1\delta_2$. Expand the denominator as a geometric series and use $\int_0^\infty J_0(q\rho)e^{-qh}dq=(\rho^2+h^2)^{-1/2}$. With $R(h)=\sqrt{\rho^2+h^2}$,

$$V=\frac{Q}{4\pi\varepsilon_0\varepsilon}\left\{\frac1\rho+2\sum_{n\ge1}\frac{p^n}{R(2nd)}+\sum_{n\ge0}p^n\left[\frac{\delta_1}{R(2nd+2z)}+\frac{\delta_2}{R(2(n+1)d-2z)}\right]\right\}.$$

All images have the sign of $Q$, because the film is more polarizable than its surroundings. Their strength falls as $p^n=e^{-2ns}$, so at height $h=2nd$ it is $e^{-hs/d}\simeq e^{-h/r_0}$ for small $s$. Each interval $2d$ of $h$ holds a total weight of about 4 times this factor. Seen from $\rho\gg d$, the images form a line of charge of length about $r_0$. The potential of a line is logarithmic at distances short compared with its length.

## Lemma 2: the function $I(x)$

For $x>0$ the integral $I$ equals $\frac\pi2[H_0(x)-Y_0(x)]$. It obeys the logarithmic bounds of the theorem and also $1/x-1/x^3\le I(x)\le1/x$.

**Proof.** Insert $1/(1+t)=\int_0^\infty e^{-\sigma(1+t)}d\sigma$ and integrate over $t$ first. A factor $e^{-ct}$ with $c\to0^+$ justifies the exchange. The result is

$$I(x)=\int_0^\infty e^{-\sigma}f\,d\sigma,\qquad f=(x^2+\sigma^2)^{-1/2}.$$

This is the line of images in dimensionless form.

*Differential equation.* The inverse distance $f$ is harmonic in cylindrical coordinates, so $f_{xx}+f_x/x=-f_{\sigma\sigma}$. Two integrations by parts, with $f_\sigma=0$ and $f=1/x$ at $\sigma=0$, give

$$I''+\frac{I'}{x}=-\int_0^\infty e^{-\sigma}f_{\sigma\sigma}\,d\sigma=-\int_0^\infty e^{-\sigma}f_\sigma\,d\sigma=\frac1x-I .$$

The Struve function obeys $H_0''+H_0'/x+H_0=2/(\pi x)$. Hence $I=\frac\pi2H_0+\alpha J_0+\beta Y_0$ with constants $\alpha,\beta$.

*Small $x$.* An antiderivative of $f$ in $\sigma$ is $\operatorname{arsinh}(\sigma/x)$. The boundary terms vanish, so

$$I=\int_0^\infty e^{-\sigma}\operatorname{arsinh}\frac\sigma x\,d\sigma
=\int_0^\infty e^{-\sigma}\ln\frac{2\sigma}{x}\,d\sigma+\Delta=\ln\frac2x-\gamma+\Delta,$$

where $\int_0^\infty e^{-\sigma}\ln\sigma\,d\sigma=-\gamma$ was used. The remainder $\Delta$ contains $\operatorname{arsinh}(\sigma/x)-\ln(2\sigma/x)>0$. Replacing $e^{-\sigma}$ by 1 and setting $\sigma=xv$ bounds it:

$$0<\Delta<x\int_0^\infty(\operatorname{arsinh}v-\ln2v)\,dv
=x\Big[v\operatorname{arsinh}v-\sqrt{1+v^2}-v\ln2v+v\Big]_0^\infty=x ,$$

since the bracket tends to 0 at infinity and equals $-1$ at $v=0$. As $x\to0$, $H_0\to0$, $J_0\to1$ and $Y_0\to\frac2\pi[\ln(x/2)+\gamma]$. Comparison gives $\beta=-\pi/2$ and $\alpha=0$.

*Large $x$.* From $1/x-\sigma^2/(2x^3)\le f\le1/x$ and $\int_0^\infty e^{-\sigma}\sigma^2d\sigma=2$ the last bounds follow. ∎

## Proof of the theorem

The angular integral in the inverse transform gives $2\pi J_0(q\rho)$, so

$$V=\frac1{2\pi}\int_0^\infty q\,\varphi\,J_0(q\rho)\,dq=C\int_0^\infty F\,J_0(Rx)\,dx,\qquad x=qd,\quad R=\frac\rho d .$$

Let $t=(\varepsilon_1+\varepsilon_2)/\varepsilon=d/r_0$. The substitution $x=tu$ shows that $\int_0^\infty J_0(Rx)/(x+t)\,dx=I(\rho/r_0)$. It remains to bound the integral of $G\,J_0(Rx)$ with $G=F-1/(x+t)$. The function $\Lambda(v)=\int_0^vJ_0$ is bounded and tends to 1, so integration by parts gives

$$\int_0^\infty GJ_0(Rx)\,dx=\frac1R\left[G(\infty)-\int_0^\infty G'(x)\Lambda(Rx)\,dx\right].$$

This is $O(1/R)=O(d/\rho)$ if the total variation $\int|G'|dx$ is bounded uniformly. Now $y=x+s$, and with $c=a-b$,

$$F=\frac{\cosh y+\cosh c}{2\sinh y},\qquad |c|\le y,\quad \left|\frac{dc}{dx}\right|=\left|\frac{2z}{d}-1\right|\le1 .$$

Split $G$ into three parts.

1. $\frac12(\coth y-1/y)$ rises monotonically and stays between 0 and $\frac12$.
2. $\frac12(\cosh c/\sinh y-1/y)$ has the derivative $\frac12[c'\sinh c/\sinh y-\cosh c\cosh y/\sinh^2y+1/y^2]$. For $y\le1$ this is bounded, because $\cosh c\cosh y=1+O(y^2)$ and $\sinh^2y=y^2[1+O(y^2)]$. For $y\ge1$, $\cosh c/\sinh y=(e^{c-y}+e^{-c-y})/(1-e^{-2y})$ decreases monotonically, as does $1/y$, so the variation there is bounded by their values at the start of the range.
3. $1/y-1/(x+t)=-(s-t)/[(x+s)(x+t)]$ is monotonic and at most $(s-t)/(st)$ in size. Since $\eta-\tanh\eta\le\eta^3/3$, $s-t\le s^3/3$. For $s\le1$, $t\ge s\tanh1$. The part is therefore bounded by $s/(3\tanh1)$.

The bounds do not depend on $z$ or on the permittivities, which proves the first claim. Lemma 2 supplies the rest. ∎

The proof replaces the kernel by its thin-film form,

$$\varphi\simeq\frac{Q}{\varepsilon_0\left[(\varepsilon_1+\varepsilon_2)q+\varepsilon d\,q^2\right]} .$$

The term linear in $q$ is the flux into the outer media. The quadratic term is the in-plane flux carried by the film. They are equal at $q=1/r_0$.

## Remarks on the limits

**Field and flux.** In the thin-film form, differentiating $I$ gives $-I'=x\int_0^\infty e^{-\sigma}(x^2+\sigma^2)^{-3/2}d\sigma$. With $1-\sigma\le e^{-\sigma}\le1$ the integrals are elementary, and

$$\frac1x-1\le-I'(x)\le\frac1x .$$

The in-plane field is thus $Q/(2\pi\varepsilon_0\varepsilon d\rho)$, lowered by a fraction of at most $\rho/r_0$. Gauss's law says the same: flux $Q$ crosses the side $2\pi\rho d$ of a cylinder in the film.

**Large distance.** For $\rho\gg r_0$, $I\simeq r_0/\rho$, and $V\simeq Q/[2\pi\varepsilon_0(\varepsilon_1+\varepsilon_2)\rho]$. The film permittivity and the thickness have dropped out.

**Small distance.** For a charge inside the film and $\rho\to0$, the direct term $Q/(4\pi\varepsilon_0\varepsilon\rho)$ of the image series dominates. The images add a nearly constant potential, which is large because there are many of them.

**Thickness correction in the mid-plane.** At $z=d/2$ we have $c=\eta_1-\eta_2$, so $F=\frac12\coth(y/2)$ up to a relative correction of second order in $\eta_i$. The pole expansion of coth gives

$$\frac12\coth\frac y2=\frac1y+\sum_{n\ge1}\frac{2y}{y^2+4\pi^2n^2} .$$

At $s=0$ each term of the sum contributes $\int_0^\infty 2xJ_0(Rx)/(x^2+4\pi^2n^2)\,dx=2K_0(2\pi n\rho/d)$. To first order in $s$ the sum gains $s$ times its slope, which at $x=0$ is $\sum2/(4\pi^2n^2)=1/12$. With $\int_0^\infty J_0(Rx)dx=1/R$ and $s\simeq d/r_0$, the leading correction for $\rho\ll r_0$ is

$$\frac VC-I\simeq2K_0\!\left(\frac{2\pi\rho}{d}\right)+\frac{d^2}{12\,r_0\,\rho} .$$

Terms of order $(d/r_0)^2$, up to a logarithm, are left out. They change this small correction by less than a tenth in the example below, but by about a third for $\varepsilon=200$, $\varepsilon_1=20$, $\varepsilon_2=1$. The first term decays exponentially. The second is small because $r_0\gg d$. The thin-film form therefore becomes good in the mid-plane as soon as $\rho$ reaches about $d$.

## Worked example

Take $d=4$ nm, $\varepsilon=200$, $\varepsilon_1=3.9$, $\varepsilon_2=1$ and $T=300$ K, rough values in the regime of a BaTiO$_3$ membrane on silica under air. Then

$$r_0=\frac{200\times4\ \mathrm{nm}}{4.9}=163\ \mathrm{nm},\qquad U_0=\frac{e^2}{2\pi\varepsilon_0\varepsilon d}=5.77\times10^{-22}\ \mathrm J=3.60\ \mathrm{meV}.$$

For two charges $e$ in the mid-plane at 20 nm, the logarithmic law gives

$$U=3.60\ \mathrm{meV}\times\left[\ln\frac{2\times163.3}{20}-0.577\right]=3.60\ \mathrm{meV}\times2.216=7.98\ \mathrm{meV}.$$

The image series gives 8.37 meV, as does the Rytova–Keldysh function. The logarithm is low by $0.40\ \mathrm{meV}=0.11\,U_0$, within the bound $x=20/163=0.12$ of Lemma 2.

| $\rho$ (nm) | images (meV) | Rytova–Keldysh (meV) | logarithm (meV) |
|---|---|---|---|
| 1 | 20.47 | 18.78 | 18.76 |
| 4 | 13.87 | 13.86 | 13.77 |
| 20 | 8.37 | 8.37 | 7.98 |
| 160 | 2.76 | 2.76 | 0.49 |
| 1000 | 0.57 | 0.57 | −6.11 |

Relative to the image series, the logarithm is accurate to 5 % from 1.3 to 21 nm. The upper end lies well below $r_0$, since the error of the logarithm grows almost as $\rho/r_0$ while the logarithm itself shrinks. Beyond $r_0$ the law fails altogether and even changes sign. The Rytova–Keldysh function has no such upper limit.

At 1 nm the direct Coulomb term is $U_0d/(2\rho)=7.2$ meV, about a third of the total; the images supply the rest. At 8 nm the images exceed the Rytova–Keldysh value by 0.0040 meV. The term $d^2/(12r_0\rho)$ predicts $3.60\times16/(12\times163.3\times8)=0.0037$ meV, and the exponential term is negligible there. Moving both charges to the silica face raises the energy at 4 nm from 13.87 to 14.04 meV.

The logarithmic slope itself was tested in a wider window. With $\varepsilon$ raised to 20000 and the thickness and outer media held fixed, the image energies at 20 and 40 nm give 0.998 of the predicted slope.

## What changes in a real film

**Anisotropy and layers.** Let the film have in-plane permittivity $\varepsilon_\parallel(z)$ and normal permittivity $\varepsilon_\perp(z)$. Integrate the Fourier equation over the thickness. The outer media fix the boundary terms, and if $\varphi$ hardly varies across the film,

$$\left[(\varepsilon_1+\varepsilon_2)q+q^2\int_0^d\varepsilon_\parallel\,dz\right]\varphi=\frac{Q}{\varepsilon_0} .$$

So $\varepsilon d$ is replaced by $\int\varepsilon_\parallel dz$.

**Mobile carriers.** Let the film also hold $n$ mobile carriers of charge $\pm e$ per unit area, with a neutralizing background. For $e|V|\ll k_BT$ and Boltzmann statistics, their induced sheet charge is $-e^2n\varphi/(k_BT)$. Moved to the left side, it adds $e^2n/(\varepsilon_0k_BT)$ to the square bracket. Where the outer flux is negligible, $\varphi\propto1/(q^2+\lambda^{-2})$, and the logarithm becomes $K_0(\rho/\lambda)$ with

$$\lambda=\sqrt{\frac{\varepsilon_0\varepsilon d\,k_BT}{e^2n}} .$$

This form requires $\lambda\ll r_0$ and serves up to a few $\lambda$. Farther out, the outer flux is no longer negligible: the term linear in $q$ leaves a weak tail that falls as $1/\rho^3$, more slowly than the exponential decay of $K_0$.

**Comparison with BaTiO$_3$.** The value 200 is a rough choice for a thin film; the permittivity of bulk tetragonal crystals perpendicular to the polar axis is much larger, roughly in the thousands, and this is the in-plane value if the polar axis is normal to the film. The following energies refer to 20 nm, with the other parameters held fixed, against 8.37 meV for the basic model. Permittivities of 400 in the plane and 100 along the normal, with the same geometric mean, give 5.34 meV. Surface layers of 0.4 nm on each side with permittivity 20 lower $r_0$ to 134 nm and raise the energy to 9.44 meV. A carrier density of $10^{11}\ \mathrm{cm^{-2}}$ gives $\lambda=34$ nm and, with linear screening, about 2.6 meV, the largest of these three changes. This value is a mean-field average over carrier positions, since only about one carrier lies within 20 nm of a charge. In the thin-film form, the nonlinear Boltzmann response shifts the interaction free energy of the pair by about 5 %, upward if the carriers have the sign of the defects and downward if they have the opposite sign. A density of only $4.3\times10^9\ \mathrm{cm^{-2}}$ makes $\lambda$ equal to $r_0$, so the full window needs a nearly carrier-free film. Boltzmann statistics are justified at $10^{11}\ \mathrm{cm^{-2}}$: for one spin-degenerate band with the free-electron mass, the density is 0.9 % of the thermal density of states.

The static permittivity also assumes that the lattice has time to respond. For charges too fast for it, a rough electronic permittivity of 5 gives $r_0=4.1$ nm if the outer permittivities keep their static values. This is about the film thickness, and no logarithmic window remains. If silica too responds only electronically, with a permittivity of about 2, $r_0$ is still only about 7 nm. Close to a charge the response may become nonlinear: the field is 0.07 MV/cm at 1 nm, a quarter of a rough field of 0.3 MV/cm for strong tuning of the permittivity, but only 0.009 MV/cm at 4 nm. The model treats any ferroelectric polarization as a uniform, compensated background with linear response around it. It leaves out domains, piezoelectric coupling and nonlocal response, whose effects are not estimated here.

At 300 K, $k_BT=25.9$ meV and $U_0/k_BT=0.14$. The interaction of two single charges is thus long-ranged but weak. For charges $Z_1e$ and $Z_2e$ the energy is multiplied by $Z_1Z_2$, so two doubly charged defects interact four times as strongly, as long as the response stays linear. The remaining values are in the numerical output.

## Table of computed values

```
film thickness d = 4.0 nm
film permittivity (rough) = 200
permittivity below, above = 3.9, 1.0
temperature = 300 K
crossover length r0 = 163.27 nm
log energy scale e^2/(2 pi eps0 eps d) = 3.5999 meV
log energy scale = 5.7677e-22 J
two charges e in mid-plane: image series, Rytova-Keldysh, log
rho = 1 nm: 20.4709, 18.7821, 18.7602 meV
rho = 2 nm: 16.5443, 16.3083, 16.2650 meV
rho = 4 nm: 13.8701, 13.8553, 13.7697 meV
rho = 8 nm: 11.4458, 11.4419, 11.2744 meV
rho = 20 nm: 8.3743, 8.3728, 7.9759 meV
rho = 40 nm: 6.2218, 6.2211, 5.4806 meV
rho = 160 nm: 2.7560, 2.7559, 0.4901 meV
rho = 1000 nm: 0.5746, 0.5746, -6.1071 meV
log within 5 % from 1.29 to 20.69 nm
near-limit ratio at 0.0020 nm = 1.00372
far-limit ratio at 8163 nm = 0.99960
log-slope ratio for permittivity 20000 = 0.99825
largest relative kernel difference = 5.0e-05
energy shift on doubling image count = 0.0e+00 meV
thermal energy kT = 25.85 meV
log energy scale / kT = 0.1393
both charges at silica face, rho = 4 nm: 14.0418 meV
anisotropic case: in-plane, normal = 400, 100
anisotropic r0 = 326.53 nm
anisotropic energy at 20 nm = 5.3408 meV
surface layers: 0.4 nm each, permittivity 20
r0 with layers: sum 133.88, equation 133.78 nm
energy with layers at 20 nm = 9.4359 meV
carrier density considered = 1.0e+11 cm^-2
carrier screening length = 33.81 nm
screened energy at 20 nm = 2.5929 meV
density for screening length r0 = 4.29e+09 cm^-2
density / thermal states (free mass) = 0.0093
field of one charge at 1 nm = 0.0744 MV/cm
field of one charge at 4 nm = 0.00893 MV/cm
rough tuning field = 0.3 MV/cm
field at 1 nm / tuning field = 0.248
fast-charge permittivity (rough) = 5
fast-charge r0 = 4.08 nm
```
